**Short-time gradient law for resonance Raman fundamentals**

With the photon-energy prefactor removed, the short-time intensity of the fundamental of mode k is proportional to f_k², where f_k is the derivative of the excitation energy with respect to the dimensionless coordinate q_k at the ground-state geometry. The program compares this law with the Kramers-Heisenberg-Dirac sum over vibronic states for three displaced oscillators with mode energies `omega`, vertical energy `vertical`, damping `gamma` and excitation-energy width `sigma`. It asserts the main steps separately: the conversion of the gradients, the time integral, the third-order splitting error, the integration by parts and the closed form of the short-time integral. At the vertical energy, the predicted intensity ratios 0.417 and 0.625 compare with 0.416 and 0.617 from the sum. At 4.20 eV, when the mode energies are reduced from 1/8 to 1/16 of their values at fixed f_k, the ratio error halves for the simple law and falls to a quarter when the midpoint shift ω_k/2 is kept. A further assertion covers the far-detuned limit. Another compares the law with a two-mode surface with changed curvature and mode mixing, but the close match there, 0.629 against 0.625 from the law, is a cancellation and does not support the law. Without these changes to the surface the same two modes give 0.734, so the law is already 15% too low. For weak displacement and weak damping at the 0–0 line, the intensities follow the squared displacements (f_k/ω_k)² instead, and the gradient law fails.

## Numerical verification

```python
"""
Short-time law for resonance Raman fundamentals 0 -> 1_k.
Claim: after removal of the photon-frequency prefactor, the intensity is
proportional to f_k**2, where f_k = d(excited energy)/d(q_k) at the ground
geometry and q_k is the dimensionless coordinate of mode k.
Reference: the resonant Kramers-Heisenberg-Dirac sum over vibronic states.
Symbols: omega = mode energies, vertical = vertical excitation energy,
gamma = amplitude damping, sigma**2 = sum(f**2)/2, disp = -f/omega,
huang = disp**2/2. Energies in eV, lengths in angstrom, hbar = 1 for times.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, simpson
from scipy.linalg import eigh_tridiagonal, expm
from scipy.special import wofz

omega = np.array([0.06, 0.10, 0.16])
mass_u = 6.0
slope = np.array([1.5, 3.0, 3.0])          # eV per angstrom
vertical, gamma = 4.0, 0.05
hbar2_over_m = (const.hbar**2 / (mass_u * const.atomic_mass)
                / const.e * 1e20)          # eV angstrom^2
length = np.sqrt(hbar2_over_m / omega)     # x = length * q
f = slope * length
sigma = np.sqrt(np.sum(f**2) / 2)
disp = -f / omega


def position(size):
    """Matrix of q in the number basis."""
    off = np.sqrt(np.arange(1, size) / 2)
    return np.diag(off, 1) + np.diag(off, -1)


def sum_over_states(grad, photon, damping):
    """0->0 amplitude and the three 0->1_k amplitudes, by diagonalization."""
    energies, zero, one = [], [], []
    for w, g, size in zip(omega, grad, (60, 50, 36)):
        h = np.diag(w * np.arange(size)) + g * position(size)
        e, vec = np.linalg.eigh(h)
        energies.append(e)
        zero.append(vec[0])
        one.append(vec[1])
    total = (vertical + energies[0][:, None, None]
             + energies[1][None, :, None] + energies[2][None, None, :])
    green = 1 / (total - photon - 1j * damping)
    weights = [z * z for z in zero]
    rayleigh = np.einsum('i,j,k,ijk->', *weights, green, optimize=True)
    raman = []
    for k in range(3):
        factors = list(weights)
        factors[k] = one[k] * zero[k]
        raman.append(np.einsum('i,j,k,ijk->', *factors, green, optimize=True))
    return rayleigh, np.array(raman)


time = np.linspace(0, 400, 40001)


def time_domain(freq, photon):
    """0->1_k amplitudes from the displaced-oscillator overlaps."""
    d = -f / freq
    huang = d**2 / 2
    origin = vertical - np.sum(huang * freq)
    turn = 1 - np.exp(-1j * np.outer(freq, time))
    common = np.exp(1j * (photon - origin) * time - gamma * time
                    - huang @ turn)
    return np.array([1j * simpson(common * d[k] / np.sqrt(2) * turn[k],
                                  x=time) for k in range(3)])


def short_time_integral(detuning, width=sigma, damping=gamma):
    """Integral of t exp(i*detuning*t - damping*t - width^2 t^2/2)."""
    a = damping - 1j * detuning
    k = np.sqrt(np.pi / 2) / width * wofz(1j * a / (np.sqrt(2) * width))
    return (1 - a * k) / width**2


def relative(values):
    return values / values[1]


# Conversion of a slope per angstrom to f, on a real-space grid.
for w, g, ell, fk in zip(omega, slope, length, f):
    x = np.linspace(-8 * ell, 8 * ell, 801)
    dx = x[1] - x[0]
    diagonal = hbar2_over_m / dx**2 + 0.5 * w**2 / hbar2_over_m * x**2
    off = np.full(x.size - 1, -hbar2_over_m / (2 * dx**2))
    e, vec = eigh_tridiagonal(diagonal, off, select='i', select_range=(0, 1))
    element = abs(np.sum(vec[:, 0] * g * x * vec[:, 1]))
    assert abs(element / (fk / np.sqrt(2)) - 1) < 1e-3
    assert abs((e[1] - e[0]) / w - 1) < 1e-3

# Sum over states against the half-Fourier integral of the overlaps.
for photon in (3.8, 4.0, 4.2):
    states = sum_over_states(f, photon, gamma)[1]
    assert np.allclose(states, time_domain(omega, photon), rtol=1e-5)

# Symmetric splitting on an anharmonic surface: error of third order.
size = 60
q = position(size)
h_ground = np.diag(0.10 * np.arange(size))
w_matrix = 0.25*q + 0.03*q@q + 0.01*q@q@q + 0.002*q@q@q@q
split_error = []
for t in (0.5, 0.25):
    half = expm(-0.5j * t * h_ground)
    difference = (expm(-1j * t * (h_ground + w_matrix))
                  - half @ expm(-1j * t * w_matrix) @ half)
    split_error.append(np.linalg.norm(difference[:, 0]))
split_ratio = split_error[1] / split_error[0]
assert 0.11 < split_ratio < 0.14

# Gaussian integration by parts brings out the gradient for any surface.
node, weight = np.polynomial.hermite.hermgauss(80)
weight = weight / np.sqrt(np.pi)
t = 4.0
surface = 0.25*node + 0.03*node**2 + 0.01*node**3 + 0.002*node**4
surface_slope = 0.25 + 0.06*node + 0.03*node**2 + 0.008*node**3
phase = np.exp(-1j * t * surface)
left = np.sum(weight * np.sqrt(2) * node * phase)
right = -1j * t / np.sqrt(2) * np.sum(weight * surface_slope * phase)
assert abs(left - right) < 1e-9

# Linear surface: Gaussian decay of the overlap.
phase = np.exp(-1j * t * f[1] * node)
left = np.sum(weight * np.sqrt(2) * node * phase)
right = -1j * t * f[1] / np.sqrt(2) * np.exp(-f[1]**2 * t**2 / 4)
assert abs(left - right) < 1e-10

# Closed form of the short-time integral.
for detuning in (-0.3, 0.0, 0.2):
    def envelope(s):
        return s * np.exp(-gamma * s - sigma**2 * s**2 / 2)
    real = quad(lambda s: envelope(s) * np.cos(detuning*s), 0, 60, limit=200)
    imag = quad(lambda s: envelope(s) * np.sin(detuning*s), 0, 60, limit=200)
    closed = short_time_integral(detuning)
    assert abs(closed - real[0] - 1j * imag[0]) < 1e-6

# Raman amplitude as a finite difference of the 0->0 amplitude.
phi, raman = sum_over_states(f, vertical, gamma)
for k in range(3):
    shifted = sum_over_states(f, vertical - omega[k], gamma)[0]
    assert abs(disp[k] / np.sqrt(2) * (phi - shifted) - raman[k]) < 1e-7

# The law at the vertical energy; finite mode energies limit the agreement.
law = relative(f**2)
exact_center = relative(abs(raman)**2)
assert np.max(abs(exact_center / law - 1)) < 0.15

# Order of the error as all mode energies shrink at fixed f.
common_error, midpoint_error = [], []
for scale in (1 / 8, 1 / 16):
    photon = vertical + 0.2
    freq = scale * omega
    exact = relative(abs(time_domain(freq, photon))**2)
    middle = short_time_integral(photon - vertical - freq / 2)
    corrected = relative(f**2 * abs(middle)**2)
    common_error.append(np.max(abs(exact / law - 1)))
    midpoint_error.append(np.max(abs(exact / corrected - 1)))
assert 0.4 < common_error[1] / common_error[0] < 0.6
assert midpoint_error[1] < 0.35 * midpoint_error[0]

# Far below resonance: derivative of the resonant polarizability term.
far_photon = 1.0
far = sum_over_states(f, far_photon, gamma)[1]
static = -f / np.sqrt(2) / (vertical - far_photon)**2
far_error = np.max(abs(far / static - 1))
assert far_error < 0.10

# Changed curvature and mode mixing, modes 2 and 3 only. The close match
# to the law is a cancellation: without these changes I3/I2 is 0.734.
n2, n3 = 40, 24
q2 = np.kron(position(n2), np.eye(n3))
q3 = np.kron(np.eye(n2), position(n3))
bend2, bend3, mixing = -0.02, -0.03, 0.01
h = (np.kron(np.diag(omega[1] * np.arange(n2)), np.eye(n3))
     + np.kron(np.eye(n2), np.diag(omega[2] * np.arange(n3)))
     + f[1] * q2 + f[2] * q3
     + 0.5 * bend2 * q2 @ q2 + 0.5 * bend3 * q3 @ q3 + mixing * q2 @ q3)
start = np.zeros(n2 * n3, dtype=complex)
start[0] = 1
answer = np.linalg.solve(h - 1j * gamma * np.eye(n2 * n3), start)
curved_ratio = abs(answer[1] / answer[n3])**2
assert abs(curved_ratio / law[2] - 1) < 0.15

# Failure: weak displacement, weak damping, excitation at the 0-0 line.
weak_f, weak_gamma = 0.1 * f, 0.002
weak_origin = vertical - np.sum(weak_f**2 / (2 * omega))
weak = relative(abs(sum_over_states(weak_f, weak_origin, weak_gamma)[1])**2)
disp_law = relative(disp**2)
assert np.max(abs(weak / disp_law - 1)) < 0.03
assert np.max(abs(weak / law - 1)) > 0.3


def show(label, values, digits=4):
    text = ' '.join(f'{v:.{digits}f}' for v in np.atleast_1d(values))
    print(f'{label}: {text}')


print('Three entries are modes 1, 2, 3; ratios are relative to mode 2')
show('mode energies (eV)', omega, 2)
show('reduced mass of each mode (u)', mass_u, 1)
show('gradients (eV/angstrom)', slope, 1)
show('vertical energy (eV)', vertical, 2)
show('damping gamma (eV)', gamma, 3)
show('length per unit q (angstrom)', length)
show('dimensionless-coordinate gradients f (eV)', f)
show('displacements -f/omega (no unit)', disp, 3)
show('Huang-Rhys factors (no unit)', disp**2 / 2, 3)
show('width sigma (eV)', sigma)
show('omega/sigma (no unit)', omega / sigma, 3)
show('ratio of squared gradients per angstrom', relative(slope**2))
show('short-time law, ratio of f^2', law)
for photon in (vertical - 0.25, vertical, vertical + 0.25):
    exact = relative(abs(sum_over_states(f, photon, gamma)[1])**2)
    middle = short_time_integral(photon - vertical - omega / 2)
    show(f'photon {photon:.2f} eV, sum over states', exact)
    show(f'photon {photon:.2f} eV, midpoint formula',
         relative(f**2 * abs(middle)**2))
center = short_time_integral(0.0)
show('|J| at vertical energy (eV^-2)', abs(center), 3)
show('amplitudes |A|, sum over states (1/eV)', abs(raman))
show('amplitudes |A|, short-time law (1/eV)', f / np.sqrt(2) * abs(center))
cube = (vertical - omega)**3
show('photon-rate ratio with omega_S^3, law', relative(f**2 * cube))
show('photon-rate ratio with omega_S^3, sum over states',
     relative(abs(raman)**2 * cube))
show('non-resonant/resonant amplitude estimate',
     1 / (2 * vertical)**2 / abs(center), 5)
show('splitting error ratio on halving t', split_ratio)
show('scale factors of omega in error test', [1 / 8, 1 / 16])
show('photon energy in error test (eV)', vertical + 0.2, 2)
show('largest ratio error, common J', common_error, 5)
show('largest ratio error, midpoint J', midpoint_error, 6)
show('far-detuned photon energy (eV)', far_photon, 2)
show('largest relative amplitude error there', far_error)
show('curvature changes, modes 2 and 3 (eV)', [bend2, bend3], 3)
show('mode-mixing constant (eV)', mixing, 3)
show('curved two-mode surface, I3/I2 exact', curved_ratio)
show('curved two-mode surface, I3/I2 law', law[2])
show('weak case, gradients f (eV)', weak_f)
show('weak case, damping (eV)', weak_gamma)
show('weak case, 0-0 photon energy (eV)', weak_origin)
show('weak case, sum over states', weak)
show('weak case, ratio of displacement^2', disp_law)
show('weak case, ratio of f^2 (fails)', law)
print('all good')
```

It prints:

```
Three entries are modes 1, 2, 3; ratios are relative to mode 2
mode energies (eV): 0.06 0.10 0.16
reduced mass of each mode (u): 6.0
gradients (eV/angstrom): 1.5 3.0 3.0
vertical energy (eV): 4.00
damping gamma (eV): 0.050
length per unit q (angstrom): 0.1078 0.0835 0.0660
dimensionless-coordinate gradients f (eV): 0.1616 0.2504 0.1980
displacements -f/omega (no unit): -2.694 -2.504 -1.237
Huang-Rhys factors (no unit): 3.629 3.135 0.765
width sigma (eV): 0.2530
omega/sigma (no unit): 0.237 0.395 0.632
ratio of squared gradients per angstrom: 0.2500 1.0000 1.0000
short-time law, ratio of f^2: 0.4167 1.0000 0.6250
photon 3.75 eV, sum over states: 0.4405 1.0000 0.5528
photon 3.75 eV, midpoint formula: 0.4466 1.0000 0.5586
photon 4.00 eV, sum over states: 0.4157 1.0000 0.6173
photon 4.00 eV, midpoint formula: 0.4208 1.0000 0.6102
photon 4.25 eV, sum over states: 0.3922 1.0000 0.6730
photon 4.25 eV, midpoint formula: 0.3959 1.0000 0.6688
|J| at vertical energy (eV^-2): 12.295
amplitudes |A|, sum over states (1/eV): 1.4153 2.1951 1.7246
amplitudes |A|, short-time law (1/eV): 1.4053 2.1770 1.7211
photon-rate ratio with omega_S^3, law: 0.4296 1.0000 0.5966
photon-rate ratio with omega_S^3, sum over states: 0.4287 1.0000 0.5892
non-resonant/resonant amplitude estimate: 0.00127
splitting error ratio on halving t: 0.1251
scale factors of omega in error test: 0.1250 0.0625
photon energy in error test (eV): 4.20
largest ratio error, common J: 0.00887 0.00450
largest ratio error, midpoint J: 0.000165 0.000041
far-detuned photon energy (eV): 1.00
largest relative amplitude error there: 0.0456
curvature changes, modes 2 and 3 (eV): -0.020 -0.030
mode-mixing constant (eV): 0.010
curved two-mode surface, I3/I2 exact: 0.6294
curved two-mode surface, I3/I2 law: 0.6250
weak case, gradients f (eV): 0.0162 0.0250 0.0198
weak case, damping (eV): 0.0020
weak case, 0-0 photon energy (eV): 3.9935
weak case, sum over states: 1.1566 1.0000 0.2442
weak case, ratio of displacement^2: 1.1574 1.0000 0.2441
weak case, ratio of f^2 (fails): 0.4167 1.0000 0.6250
all good
```
